# Composition fluctuations in a random alloy region and their first corrections

## The decision: one sample or several?

Suppose the gap of a twenty-per-cent alloy is to be calculated from a model region with 1000 cation sites. The sites can be filled in two ways. One may place exactly 200 minority atoms, or one may decide each site by an independent draw with probability 0.20. In the second case the composition differs from sample to sample, and the gap differs with it. The size of that difference is one of the things that decide whether one sample is enough.

The second choice also describes a small region inside a much larger random crystal, where nothing forces the region to hold its average share of minority atoms. For 1000 sites the standard deviation of the composition is about 1.3 percentage points. These are absolute points: the composition is $20\pm1.3$ per cent.

## The leading law

Number the cation sites $i=1,\dots,N$. Let $s_i=1$ if site $i$ holds a minority atom and $s_i=0$ otherwise. The composition of the region is

$$X=\frac1N\sum_{i=1}^N s_i .$$

"Random" means here that each site is occupied by the minority species with the same probability $x$, independently of all other sites. Angle brackets denote the average over many samples.

For one site, $\langle s_i\rangle=1\cdot x+0\cdot(1-x)=x$. Since $0^2=0$ and $1^2=1$, also $s_i^2=s_i$. The deviation $u_i=s_i-x$ therefore has zero mean and variance

$$v=\langle u_i^2\rangle=\langle s_i^2\rangle-x^2=x-x^2=x(1-x).$$

The deviation of the whole region is $\delta=X-x=(1/N)\sum_i u_i$. Squaring and averaging gives

$$\sigma^2=\langle\delta^2\rangle=\frac1{N^2}\left[\sum_i\langle u_i^2\rangle+\sum_{i\ne j}\langle u_iu_j\rangle\right].$$

Independence turns each cross term into $\langle u_i\rangle\langle u_j\rangle=0$. The first sum has $N$ equal terms, so

$$\sigma^2=\frac{Nv}{N^2}=\frac{x(1-x)}N,\qquad \sigma=\sqrt{\frac{x(1-x)}N}.$$

No large-$N$ approximation was made. For independent sites the law $\sigma\propto N^{-1/2}$ has no finite-size correction; corrections enter through the shape of the distribution, through correlations, and through quantities that depend nonlinearly on $X$.

For $x=0.20$ and $N=1000$,

$$\sigma=\sqrt{\frac{0.20\times0.80}{1000}}=\sqrt{1.600\times10^{-4}}=0.01265,$$

or 1.265 percentage points. The minority count is $200\pm12.65$. Relative to the mean count this is $12.65/200=6.32$ per cent, a different measure of the same fluctuation.

A hundred sites give 4.0 points and ten thousand give 0.40 points: a hundredfold increase in size reduces the spread tenfold.

To attach a length, take a zinc-blende crystal with cubic lattice parameter $a=6.0$ angstrom. The cations form a face-centred cubic lattice, whose cubic cell holds $8/8+6/2=4$ sites. The region has volume $Na^3/4=1000\times216/4=54000$ cubic angstrom, equal to that of a cube with edge 37.8 angstrom. Since $N=4L^3/a^3$ for edge $L$, the spread falls as $L^{-3/2}$.

## The shape at large $N$, and its first correction

The standard deviation alone does not say how often a sample lies within it. For that, consider the scaled deviation $z=\delta/\sigma=\sum_i u_i/\sqrt{Nv}$. The third moment of one site is

$$m_3=\langle u_i^3\rangle=x(1-x)^3+(1-x)(-x)^3=v\left[(1-x)^2-x^2\right]=v(1-2x).$$

Because the sites are independent, $\langle e^{tz}\rangle$ is a product of $N$ equal factors. Expanding one factor in powers of $N^{-1/2}$ and taking the logarithm gives

$$\ln\langle e^{tz}\rangle=N\ln\left[1+\frac{t^2}{2N}+\frac{m_3t^3}{6(Nv)^{3/2}}+O(N^{-2})\right]
=\frac{t^2}2+\frac{\gamma t^3}6+O(N^{-1}),$$

$$\gamma=\frac{Nm_3}{(Nv)^{3/2}}=\frac{1-2x}{\sqrt{Nx(1-x)}}.$$

The term $t^2/2$ belongs to a Gaussian of unit variance, so the distribution approaches a bell curve at fixed $x$. In this expansion the first correction is the skewness $\gamma$. Here $\gamma=0.60/12.65\approx0.047$: the upper tail is slightly longer. At $x=1/2$ the skewness vanishes by the symmetry between the species. Probabilities also carry a separate correction of order $N^{-1/2}$, because the counts are whole numbers; this one remains at $x=1/2$.

The Gaussian form requires $Nx(1-x)\gg1$. In a very dilute alloy with $Nx$ near one, $\gamma$ is of order one and the bell curve fails, although the formula for $\sigma$ still holds.

The full count distribution gives probability 0.677 within one $\sigma$ and 0.956 within two. A continuous Gaussian would give 0.683 and 0.954. The differences come mainly from the whole-number counts. Within one $\sigma$ lie the counts 188 to 212. Replacing each count by a strip of unit width makes the Gaussian interval $200\pm12.5$, slightly narrower than $200\pm12.65$. Its half-width is $0.988\sigma$, which lowers the Gaussian probability to about 0.677. For two $\sigma$ the counts 175 to 225 give $200\pm25.5$, slightly wider than $200\pm25.3$, and the probability rises.

Thus about one sample in three lies more than one $\sigma$ from the mean. Two other measures of "typical" variation should be kept apart from it:

- The mean absolute deviation of a Gaussian is $2\int_0^\infty z\,e^{-z^2/2}dz/\sqrt{2\pi}=\sqrt{2/\pi}$ in units of $\sigma$. This gives 1.01 points, in agreement with the full distribution.
- The difference of two independent samples has variance $\sigma^2+\sigma^2$, hence standard deviation $\sqrt2\,\sigma=1.79$ points.

## Correlated sites: a new prefactor and an end correction

During growth, an atom may influence which species is incorporated beside it. The cross terms then survive. Writing $\langle u_iu_j\rangle=v\,c_{ij}$, the expansion of the variance becomes

$$\sigma^2=\frac vN F_N,\qquad F_N=1+\frac1N\sum_{i\ne j}c_{ij}.$$

Clustering, with a positive sum, raises the spread; a tendency to alternate, with a negative sum, lowers it.

A chain shows how this behaves at large $N$. Let its first site hold a minority atom with probability $x$; the rule below then keeps the mean at $x$, and the variance at $v$, on every site. Let the probability of a minority atom at the next site be $x+c(s_i-x)$, dependent on the earlier sites only through $s_i$. Both possible values must lie between zero and one, and $|c|<1$. The average of $u_{i+1}$ at given $u_i$ is then $cu_i$. Repeating this $k$ times gives $c_{i,i+k}=c^k$. There are $N-k$ pairs at separation $k$, each counted twice, so

$$F_N=1+2\sum_{k=1}^{N-1}\left(1-\frac kN\right)c^k.$$

For large $N$ the sums may be extended to infinity with an error that is exponentially small in $N$. The geometric series gives $\sum_{k\ge1}c^k=c/(1-c)$. Applying $c\,d/dc$ to it gives $\sum_{k\ge1}kc^k=c/(1-c)^2$. Therefore

$$F_N\simeq1+\frac{2c}{1-c}-\frac{2c}{N(1-c)^2}
=\frac{1+c}{1-c}-\frac{2c}{N(1-c)^2}.$$

The leading term changes the prefactor of $N^{-1/2}$, not the power. The $1/N$ term comes from the factor $1-k/N$: sites near the ends lack some of their correlated partners.

For $c=0.1$ the leading factor is $1.1/0.9=1.2222$. The correction is $-0.2/(1000\times0.81)=-0.0002$, giving 1.2220, the value found from the full chain distribution. The spread is $1.265\sqrt{1.2220}=1.398$ points. For $c=-0.1$ the factor is 0.8183 and the spread 1.144 points. At this size the end correction is negligible, while the change of prefactor is about ten per cent of $\sigma$. The chain illustrates the mechanism; a three-dimensional crystal needs its own pair correlations. In a compact three-dimensional region with short-ranged correlations, the sites lacking partners lie on the surface. Their share falls only as $N^{-1/3}$, so the boundary correction need not be negligible at 1000 sites.

## Drift, segregation and fixed totals

**Drift between samples.** Let the growth conditions give each sample its own probability $p$, uniform within the sample, with mean $x$ and variance $D^2$ over samples. At given $p$ the variance of $X$ is $p(1-p)/N$ and its mean is $p$. The total variance is the average of the first plus the variance of the second. Using $\langle p^2\rangle=x^2+D^2$,

$$\sigma_{\rm tot}^2=\frac{x-x^2-D^2}N+D^2=\frac{x(1-x)}N+\left(1-\frac1N\right)D^2.$$

A drift of $D=0.01$ raises the spread from 1.265 to 1.612 points. The two contributions are equal near $N=x(1-x)/D^2=1600$. For much larger regions the spread levels off at $D$, and enlarging the region no longer helps.

**A reproducible segregation profile.** Segregation can instead make the probability depend on position, with the same profile $p_i$ in every sample. Let its mean over the sites be $x$ and its variance over the sites be $V_p$. If the sites remain independent,

$$\sigma_{\rm prof}^2=\frac1{N^2}\sum_i p_i(1-p_i)=\frac{x-(x^2+V_p)}N=\frac{x(1-x)-V_p}N.$$

For a linear profile from 0.10 to 0.30, $V_p=0.00334$ and the spread is 1.252 points, slightly below the uniform value. The region is less uniform inside, yet its total composition is slightly more reproducible. Internal grading and sample-to-sample fluctuation are different quantities.

**A fixed total.** Finally, cut the region from a block of $M$ sites whose minority count is fixed, with all arrangements equally likely. Let $C$ be the covariance of two different sites. The total deviation of the block is zero, so

$$0=Mv+M(M-1)C,\qquad C=-\frac v{M-1}.$$

For the region this gives

$$\sigma_{\rm fixed}^2=\frac{Nv+N(N-1)C}{N^2}
=\frac vN\left(1-\frac{N-1}{M-1}\right)=\frac vN\,\frac{M-N}{M-1}.$$

For $M\gg N$ the independent result returns. For $M=N$ the spread is zero, which is the choice of placing exactly 200 atoms. With $M=2000$, half the block has a spread of 0.895 points.

## The gap, with its first correction

Assume now that the gap of a region depends on its mean composition alone, through a smooth function $E(X)$. In the algebra $E$ is in atomic units; since each relation below is homogeneous in energy, the numbers may be inserted in eV. Let $g=E'(x)$ and $h=E''(x)$. For a quadratic gap law,

$$E(X)=E(x)+g\delta+\frac h2\delta^2,\qquad \langle E\rangle=E(x)+\frac h2\sigma^2.$$

Subtract the mean, square, and average:

$$\sigma_E^2=g^2\sigma^2+gh\langle\delta^3\rangle+\frac{h^2}4\left(\langle\delta^4\rangle-\sigma^4\right).$$

Return to independent sites with uniform $x$. In $\langle\delta^3\rangle$ any term containing a site once vanishes, leaving $Nm_3/N^3=v(1-2x)/N^2$. In $\langle\delta^4\rangle$ the leading terms contain two different sites, each twice. There are three ways of pairing the four factors, so $\langle\delta^4\rangle=3\sigma^4+O(N^{-3})$. Substituting and dividing by $g^2\sigma^2=g^2v/N$,

$$\sigma_E^2=g^2\sigma^2\left[1+\frac1N\left(\frac{h(1-2x)}g+\frac{h^2x(1-x)}{2g^2}\right)+O(N^{-2})\right].$$

The first correction has two parts: skewness combined with curvature, and curvature alone.

Take the model law $E(X)=1.5-1.2X+0.5X^2$ in eV. At $x=0.20$ the gap is 1.280 eV, $g=-1.2+0.20=-1.000$ eV and $h=1.0$ eV. The leading spread is

$$\sigma_E\simeq|g|\sigma=1.000\times0.01265=0.01265\ \text{eV},$$

or $4.65\times10^{-4}$ hartree. The bracket is $1+(-0.60+0.08)/1000=1-0.00052$. Its square root lowers $\sigma_E$ by about 0.03 per cent, too little to alter the digits quoted. The full composition distribution also gives 0.01265 eV.

The expansion in this form fails where $g=0$, at an extremum of the gap law. The curvature term is then the leading one, and $\sigma_E\simeq|h|\sigma^2/\sqrt2$, which falls as $1/N$ instead of $N^{-1/2}$.

The initial decision can now be made as far as the composition is concerned. If the mean gap is wanted with a standard error of 0.005 eV, independent filling requires at least $(0.01265/0.005)^2=6.4$, hence seven, samples. Placing exactly 200 atoms removes this source of scatter. It shifts the mean by just $h\sigma^2/2=0.00008$ eV in this model, but it also removes the composition spread that a region of this size has within a large random crystal. If the resulting spread of the gap is itself the quantity sought, the count can be left free; the calculated spread then also includes any scatter between arrangements. To estimate the part due to composition alone, gaps can be averaged over several arrangements at each of several fixed counts and fitted by a smooth function of composition, whose spread is then evaluated over the full count distribution. Whether one sample with exactly 200 atoms is enough is a separate question: different arrangements of the same atoms can also scatter the gap, and the size of that scatter has to be found by comparing several arrangements.

The value 0.01265 eV is not a predicted optical linewidth. The model leaves out different arrangements at equal composition, strain, confinement, and the unequal weight that an electronic wavefunction gives to different sites. The numerical output below lists the main computed values.

## Numbers as computed

```
Mean composition x: 0.20
Number of cation sites N: 1000
One-site variance x(1-x): 0.16
Mean minority count: 200.0 atoms
Standard deviation of count: 12.65 atoms
Variance of composition: 1.600e-04
Standard deviation of composition: 0.01265
Standard deviation of composition: 1.265 pp
Relative spread of minority count: 6.32 per cent
Simulated regions: 20000
Simulated standard deviation: 1.257 pp
Probability within one sigma: 0.6770
Probability within two sigma: 0.9563
Mean absolute deviation: 1.009 pp
Std of difference of two samples: 1.789 pp
Standard deviation for 100 sites: 4.000 pp
Standard deviation for 10000 sites: 0.400 pp
Chain c = +0.1, variance factor: 1.2220
Chain c = +0.1, standard deviation: 1.398 pp
Chain c = -0.1, variance factor: 0.8183
Chain c = -0.1, standard deviation: 1.144 pp
Rms growth drift D: 1.00 pp
Standard deviation with drift: 1.612 pp
Profile limits: 0.10 to 0.30
Profile variance over sites: 0.003340
Standard deviation with profile: 1.252 pp
Sites in closed block M: 2000
Standard deviation in closed block: 0.895 pp
Lattice parameter a: 6.0 angstrom
Counted cations per cubic cell: 3.995
Region volume: 54000 cubic angstrom
Edge of equal-volume cube: 37.80 angstrom
Gap at mean composition: 1.280 eV
Gap slope at mean composition: -1.000 eV
Gap spread, linear estimate: 0.01265 eV
Gap spread, full distribution: 0.01265 eV
Gap spread, linear estimate: 4.648e-04 hartree
```
